# Solution key: field-effect transistor with an arbitrary channel doping profile

## Question

An n-channel GaAs transistor has donor density $N(y)$ between the gate at $y=0$ and an insulating, charge-free substrate at $y=a$.

1. Show by two methods that the pinch-off potential and the transconductance are
$$V_p=\frac{q}{\varepsilon}\int_0^a yN(y)\,dy,\qquad g_m=\frac{\mu W}{L}\,[Q(h_D)-Q(h_S)],\qquad Q(h)=q\int_0^h N(y)\,dy .$$
2. Show by both methods that a doping spike at depth $a$ gives the saturated current $I=I_0(1-u)^2$ with $u=(V_{bi}-V_G)/V_p$, and find $I_0$.
3. Evaluate a delta-doped example.
4. State what each method assumes.

## Conventions and common premises

The source is at $x=0$ and potential 0, the drain at $x=L$ and potential $V_D>0$. The gate width is $W$, $q>0$ is the elementary charge, and $I$ is positive into the drain. The transconductance is $g_m=\partial I/\partial V_G$ at fixed $V_D$.

- **Depletion.** Electrons are absent for $0<y<h(x)$, and their density equals $N(y)$ for $h(x)<y<a$. The donors are fully ionised.
- **Gradual channel.** Poisson's equation contains the $y$ derivative alone. The conducting part has a potential $V(x)$ independent of $y$.
- **Transport.** The current is drift with constant mobility $\mu$. Gate current and series resistance are zero.
- **Constants.** The permittivity $\varepsilon$ is uniform, and the built-in potential $V_{bi}$ is independent of bias and position.

The potential of the conducting channel relative to the gate metal is
$$\varphi(x)=V_{bi}-V_G+V(x).$$
Its end values are $\varphi_S=V_{bi}-V_G$ and $\varphi_D=\varphi_S+V_D$, and the depletion depths there are $h_S$ and $h_D$. Below saturation, $0<\varphi_S<\varphi_D<V_p$. Write $Q_a=Q(a)$.

Saturation begins when $h_D$ reaches $a$, at $V_D=V_p-\varphi_S$. For larger $V_D$ the current is taken to keep the value reached there.

The spike is the limit $t\to0$ of a doped layer in $a-t<y<a$, with fixed donor number $N_s$ per area and no doping elsewhere. Then $Q_a=qN_s$ and $V_p=aQ_a/\varepsilon$. During its depletion $h$ tends to $a$ while the depleted charge $Q$ runs from 0 to $Q_a$, so $Q$, not $h$, describes the state of the spike.

## Method A: Poisson's equation and an integral over potential

**Pinch-off potential.** In the depleted region the electrostatic potential $\Phi$ obeys $\Phi''=-qN/\varepsilon$, with $\Phi'(h)=0$ at the edge of the conducting channel. One integration gives
$$\Phi'(y)=\frac{q}{\varepsilon}\int_y^h N(s)\,ds .$$
A second integration, with the order of the integrals exchanged, gives
$$\varphi=\Phi(h)-\Phi(0)=\frac{q}{\varepsilon}\int_0^h ds\,N(s)\int_0^s dy=\frac{q}{\varepsilon}\int_0^h sN(s)\,ds .$$
Setting $h=a$ yields the stated $V_p$.

**Current.** The mobile charge per area has magnitude $Q_a-Q(h)$, so
$$I=\mu W\,[Q_a-Q(h)]\,\frac{dV}{dx}.$$
The current is the same at every $x$, and $dV=d\varphi$ at fixed gate voltage. Integration from source to drain gives
$$I=\frac{\mu W}{L}\int_{\varphi_S}^{\varphi_D}[Q_a-Q]\,d\varphi .$$
Here $Q$ is a function of $\varphi$: the relations $dQ=qN\,dh$ and $d\varphi=(q/\varepsilon)hN\,dh$ give $dQ/d\varphi=\varepsilon/h$. Across an undoped interval both $Q$ and $\varphi$ stay constant, so $Q(\varphi)$ remains single-valued and continuous.

**Transconductance.** The gate voltage enters through the limits alone, and $\partial\varphi_S/\partial V_G=\partial\varphi_D/\partial V_G=-1$. Hence
$$g_m=\frac{\mu W}{L}\left\{-[Q_a-Q(h_D)]+[Q_a-Q(h_S)]\right\}=\frac{\mu W}{L}[Q(h_D)-Q(h_S)].$$

**Spike.** While the layer is being depleted, $a-t\le h\le a$. Integrating $d\varphi=h\,dQ/\varepsilon$ gives
$$\frac{(a-t)Q}{\varepsilon}\le\varphi\le\frac{aQ}{\varepsilon}.$$
As $t\to0$ this becomes $Q=\varepsilon\varphi/a=Q_a\varphi/V_p$. At saturation the upper limit is $V_p$, so
$$I=\frac{\mu WQ_a}{L}\int_{\varphi_S}^{V_p}\left(1-\frac{\varphi}{V_p}\right)d\varphi=I_0(1-u)^2,\qquad I_0=\frac{\mu WQ_aV_p}{2L},$$
for $0\le u\le1$, the end points being taken as limits.

## Method B: adding donor sheets

**Pinch-off potential.** Divide the doping into sheets of charge $qN(s)\,ds$ per area. A depleted sheet at depth $s$ and its opposite charge on the gate form a parallel-plate pair with potential difference $qN(s)s\,ds/\varepsilon$. The pair has no field beyond the sheet, so a point at the depletion edge receives the full difference from every depleted sheet. By superposition, depletion to depth $h$ requires
$$P(h)=\frac{q}{\varepsilon}\int_0^h sN(s)\,ds,$$
and $V_p=P(a)$.

**Current.** Since $I>0$ and the mobile charge is positive in magnitude, $V$ rises from source to drain. The sheet at depth $s$ therefore conducts on one stretch beginning at the source, or nowhere. The potential drop along this stretch is
$$v(s)=\begin{cases}0, & s<h_S\\ P(s)-\varphi_S, & h_S<s<h_D\\ V_D, & s>h_D.\end{cases}$$
On its conducting stretch the sheet carries $\mu WqN(s)\,ds\,dV/dx$. Integrating this over $x$ gives $\mu WqN(s)v(s)\,ds$. The sum over all sheets must equal $IL$, because the total current does not depend on $x$:
$$I=\frac{\mu W}{L}\int_0^a qN(s)\,v(s)\,ds .$$

**Transconductance.** Raise $V_G$ at fixed $V_D$. Then $v(s)$ grows at unit rate for $h_S<s<h_D$ and is unchanged for the other sheets. Because $v$ is continuous at $h_S$ and $h_D$, the motion of these boundaries adds nothing. Thus
$$g_m=\frac{\mu W}{L}\int_{h_S}^{h_D}qN(s)\,ds=\frac{\mu W}{L}[Q(h_D)-Q(h_S)].$$

**Spike.** Label each sheet of the spike by the donor charge $Q'$ lying between it and the gate. All plate separations tend to $a$, so the sheet is depleted at potential $aQ'/\varepsilon$. With $Q_S=\varepsilon\varphi_S/a=uQ_a$ depleted at the source, the saturated current is
$$I=\frac{\mu W}{L}\int_{Q_S}^{Q_a}\frac{a}{\varepsilon}(Q'-Q_S)\,dQ'=\frac{\mu Wa}{2\varepsilon L}(Q_a-Q_S)^2 .$$
Substituting $Q_S=uQ_a$ and $aQ_a/\varepsilon=V_p$ gives $I=I_0(1-u)^2$ with the same $I_0$.

## Delta-doped example

The relative permittivity is the compiled static dielectric constant of GaAs, 12.87 at 300 K (Rakita 2019). All other inputs are assumed parameters of a model transistor:

| Assumed parameter | Value |
|---|---|
| Donor sheet density $N_s$ | 3 × 10¹² cm⁻² |
| Spike depth $a$ | 30 nm |
| Mobility $\mu$ | 2000 cm²/(V s) |
| Gate width $W$ | 0.1 mm |
| Gate length $L$ | 1000 nm |
| Built-in potential $V_{bi}$ | 0.8 V |
| Gate voltage $V_G$ | 0 V |

The formulas give:

| Result for the model | Value |
|---|---|
| $V_p=qN_sa/\varepsilon$ | 1.27 V |
| $u=(V_{bi}-V_G)/V_p$ | 0.632 |
| Threshold gate voltage $V_{bi}-V_p$ | −0.465 V |
| Drain voltage at the onset of saturation, $V_p(1-u)$ | 0.465 V |
| $I_0=\mu WqN_sV_p/(2L)$ | 60.8 mA |
| $I=I_0(1-u)^2$ | 8.23 mA |
| $g_m=\mu WqN_s(1-u)/L$ | 35.4 mA/V |

The last line follows from either the general relation with $Q(h_D)=Q_a$ and $Q(h_S)$ replaced by $uQ_a$, or from differentiating the square law:
$$\frac{dI}{dV_G}=\frac{2I_0(1-u)}{V_p}=\frac{\mu WQ_a}{L}(1-u).$$

## What each method assumes

Both methods use all the common premises. The square law also uses the spike limit and the stated rule for saturation.

**Method A** uses zero vertical field at the depletion edge and treats the depleted charge as a continuous function of potential. The relation $dQ/d\varphi=\varepsilon/h$ supplies this continuity. Constant mobility allows $\mu$ to leave the integral over potential.

**Method B** uses superposition of the plate-pair fields, which follows from the linear Poisson equation with uniform $\varepsilon$. The derivation above also uses the fact that each sheet conducts on at most one stretch, which follows from the rise of $V(x)$ towards the drain. Constant mobility gives every sheet the same factor $\mu$. The method does not require $Q$ to be expressed as a function of $\varphi$ for a general profile.